**Ground-state-preserving cluster-expansion fit on a binary chain**

For periodic 0/1 words with formation correlations F(s) and energies E(s) = F(s)·J, keeping the reference hull corners H is the linear system A J ≥ eps, and the fit minimizes L = ½|XJ − y|² + ½λ|J|² under it, with M = XᵀX + λI, unconstrained solution J0, multipliers mu and gap(s) the height above the hull line. The quadratic program is solved through non-negative least squares, and the deepest enumerated word is added until the pool is clean or a Farkas vector v ≥ 0 with Aᵀv = 0 appears. The program asserts that the correlations match explicit site sums, that positive rows coincide with a directly built hull for random J, that the solver matches brute-force active sets, that dL/d(eps) from finite differences equals the sum of mu, and that the deepest gap up to period 2^R equals a linear program over de Bruijn flows. In example A least squares gives two false corners on the hull of the data, the first constrained fit leaves 000111 at −0.0098 eV, and one added row gives a clean fit while the rms error rises from 0.0050 to 0.0066 eV. Example B ends infeasible with weights 0.4 on 0011 and 0.6 on 000111, and these rows become feasible once pair 5 is added. Of 150 random references, 107 end clean and 43 end infeasible, 30 of these on the data and corner rows alone, before any word is added. Words are added in 19 runs, and in 14 of them an added word truly lies below the reference hull of the data, so its row is false. A clean end concerns the fitted model only: in 28 of the 101 runs that end clean without additions, the reference itself has a pool word below that hull, which the fit misses.

## Program and output

```python
# Ground-state-preserving cluster-expansion fit on a binary chain (spins +-1, words of 0/1).
# Result under test: with formation correlations F(s), E(s)=F(s).J, keeping the reference
# hull vertices H is the linear system A J >= eps. The fit
#   min L = 1/2|XJ-y|^2 + lam/2|J|^2  s.t.  A J >= eps
# is solved as a least-distance problem through NNLS (multipliers mu, or a Farkas vector v
# with A^T v=0). Adding the deepest enumerated structure below the hull and refitting ends
# either clean or infeasible; for clusters spanning R+1 sites periods <= 2^R are complete,
# checked by a linear program over de Bruijn circulations. gap(s)=E(s)-hull line. Energies: eV/site.
import itertools
import numpy as np
from scipy.optimize import linprog
from scipy.constants import physical_constants

HARTREE = physical_constants['Hartree energy in eV'][0]
CL = {'empty': [()], 'point': [(0,)], 't012': [(0, 1, 2)], 't013': [(0, 1, 3), (0, 2, 3)]}
CL.update({'p%d' % r: [(0, r)] for r in range(1, 7)})
NAMES = list(CL)
EPS, TOL = 1e-3, 1e-9
rng = np.random.default_rng(7)

def lyndon(n):
    w = [-1]
    while w:
        w[-1] += 1
        yield ''.join(map(str, w))
        m = len(w)
        while len(w) < n:
            w.append(w[-m])
        while w and w[-1] == 1:
            w.pop()

def minrot(s):
    return min(s[i:] + s[:i] for i in range(len(s)))

words = sorted((w for w in lyndon(16) if w <= minrot(w[::-1])), key=lambda w: (len(w), w))
brute = set()
for n in range(1, 9):
    for t in itertools.product('01', repeat=n):
        s = ''.join(t)
        if (s + s).find(s, 1) == n:
            brute.add(min(minrot(s), minrot(s[::-1])))
assert brute == {w for w in words if len(w) <= 8}
idx = {w: i for i, w in enumerate(words)}
per = np.array([len(w) for w in words])
xs = np.array([w.count('1') / len(w) for w in words])
RAW = np.zeros((len(words), len(NAMES)))
for n in range(1, 17):
    sel = np.where(per == n)[0]
    S = np.array([[2 * int(c) - 1 for c in words[i]] for i in sel], float)
    for c, name in enumerate(NAMES):
        for cl in CL[name]:
            prod = np.ones_like(S)
            for o in cl:
                prod = prod * np.roll(S, -o, axis=1)
            RAW[sel, c] += prod.mean(axis=1)
FORM = RAW - np.outer(1 - xs, RAW[idx['0']]) - np.outer(xs, RAW[idx['1']])
cols = lambda names: [NAMES.index(a) for a in names]

def site_sum(word, model):
    n, e = len(word), 0.0
    for i in range(n):
        for name, Jv in model.items():
            for cl in CL[name]:
                p = 1
                for o in cl:
                    p *= 2 * int(word[(i + o) % n]) - 1
                e += Jv * p
    return e / n

def formation_direct(word, model):
    x = word.count('1') / len(word)
    return site_sum(word, model) - (1 - x) * site_sum('0', model) - x * site_sum('1', model)

def hull(ids, E):
    out = []
    for i in sorted(ids, key=lambda k: (xs[k], E[k])):
        if out and xs[out[-1]] == xs[i]:
            continue
        while len(out) >= 2:
            a, b = out[-2], out[-1]
            if E[b] < E[a] + (E[i] - E[a]) * (xs[b] - xs[a]) / (xs[i] - xs[a]) - 1e-11:
                break
            out.pop()
        out.append(i)
    return out

def chord(F, a, b, x):
    t = (x - xs[a]) / (xs[b] - xs[a])
    return (1 - t) * F[a] + t * F[b]

def row_above(F, H, i):
    k = next(k for k in range(len(H) - 1) if xs[i] <= xs[H[k + 1]])
    return F[i] - chord(F, H[k], H[k + 1], xs[i])

def build_rows(F, H, train):
    rows = {}
    for k in range(1, len(H) - 1):
        a = chord(F, H[k - 1], H[k + 1], xs[H[k]]) - F[H[k]]
        rows.setdefault(tuple(np.round(a, 10)), ('vertex ' + words[H[k]], a))
    for i in train:
        if i not in H:
            a = row_above(F, H, i)
            if np.abs(a).max() > 1e-12:
                rows.setdefault(tuple(np.round(a, 10)), (words[i], a))
    return [r[0] for r in rows.values()], np.array([r[1] for r in rows.values()])

def nnls(E, f):
    m = E.shape[1]
    v, P = np.zeros(m), np.zeros(m, bool)
    for _ in range(20 * m + 50):
        w = E.T @ (f - E @ v)
        w[P] = -np.inf
        j = int(np.argmax(w))
        if w[j] <= 1e-11:
            return v
        P[j] = True
        while True:
            z = np.zeros(m)
            z[P] = np.linalg.lstsq(E[:, P], f, rcond=None)[0]
            if z[P].min() > 0:
                v = z
                break
            neg = np.where(P & (z <= 0))[0]
            ratio = v[neg] / (v[neg] - z[neg])
            v = v + ratio.min() * (z - v)
            P[neg[np.argmin(ratio)]] = False
            P &= v > 1e-14
            v[~P] = 0
    raise RuntimeError('NNLS did not stop')

def solve_qp(M, J0, A, b):
    Ci = np.linalg.inv(np.linalg.cholesky(M))
    h = b - A @ J0
    sc = np.abs(h).max()
    E = np.vstack([(A @ Ci.T).T, h / sc])
    f = np.zeros(len(J0) + 1)
    f[-1] = 1
    v = nnls(E, f)
    r = E @ v - f
    if np.linalg.norm(r) < 1e-7:
        return None, v / v.sum()
    return J0 + sc * Ci.T @ r[:-1] / (r @ r), sc * v / (r @ r)

def brute_qp(M, J0, A, b):
    best, Mi = (np.inf, None), np.linalg.inv(M)
    for k in range(len(J0) + 1):
        for S in itertools.combinations(range(len(b)), k):
            J = J0
            if k:
                B = A[list(S)]
                if np.linalg.matrix_rank(B, tol=1e-9) < k:
                    continue
                J = J0 + Mi @ B.T @ np.linalg.solve(B @ Mi @ B.T, b[list(S)] - B @ J0)
            val = 0.5 * (J - J0) @ M @ (J - J0)
            if (A @ J - b).min() > -1e-11 and val < best[0]:
                best = (val, J)
    return best

def gaps(F, J, H, pool):
    E = F @ J
    return E[pool] - np.interp(xs[pool], xs[H], E[H])

def debruijn_min_gap(names, J, H):
    R = max(max(cl) for a in names for cl in CL[a])
    model = dict(zip(names, J))
    eA, eB = site_sum('0', model), site_sum('1', model)
    EH = [formation_direct(words[i], model) for i in H]
    win = list(itertools.product((0, 1), repeat=R + 1))
    nodes = {t: k for k, t in enumerate(itertools.product((0, 1), repeat=R))}
    Aeq, e = np.zeros((len(nodes) + 1, len(win))), np.zeros(len(win))
    for k, w in enumerate(win):
        Aeq[nodes[w[:-1]], k] += 1
        Aeq[nodes[w[1:]], k] -= 1
        e[k] = sum(model[a] * np.prod([2 * w[o] - 1 for o in cl]) for a in names for cl in CL[a])
    Aeq[-1] = 1
    beq = np.zeros(len(nodes) + 1)
    beq[-1] = 1
    occ, best = np.array([w[0] for w in win], float), np.inf
    for k in range(len(H) - 1):
        slope = (EH[k + 1] - EH[k]) / (xs[H[k + 1]] - xs[H[k]])
        cost = e - eA - occ * (eB - eA) - EH[k] - slope * (occ - xs[H[k]])
        sc = np.abs(cost).max()
        res = linprog(cost / sc, A_eq=Aeq, b_eq=beq, method='highs-ds')
        assert res.status == 0
        best = min(best, sc * res.fun)
    return best

def lp_feasible(A):
    res = linprog(np.zeros(A.shape[1]), A_ub=-A, b_ub=-np.ones(len(A)), bounds=(None, None))
    assert res.status in (0, 2)
    return res.status == 0

def run(model, basis, ntrain, npool, lam):
    F = FORM[:, cols(basis)]
    Eref = FORM[:, cols(model)] @ np.array(list(model.values()))
    train, pool = np.where(per <= ntrain)[0], np.where(per <= npool)[0]
    H = hull(train, Eref)
    X, y = F[train], Eref[train]
    M = X.T @ X + lam * np.eye(len(basis))
    J0 = np.linalg.solve(M, X.T @ y)
    loss = lambda J: 0.5 * np.sum((X @ J - y) ** 2) + 0.5 * lam * J @ J
    lab, A = build_rows(F, H, train)
    o = dict(F=F, Eref=Eref, train=train, H=H, M=M, J0=J0, loss=loss, hist=[], added=[])
    while True:
        J, mu = solve_qp(M, J0, A, EPS * np.ones(len(A)))
        o.update(A=A, lab=lab, mu=mu, J=J)
        if J is None:
            assert np.abs(A.T @ mu).max() < 1e-7 and mu.min() >= 0 and not lp_feasible(A)
            return o
        slack, big = A @ J - EPS, 1 + np.abs(J).max()
        assert slack.min() > -1e-8 * big and abs(mu @ slack) < 1e-9 * big ** 2
        if o['hist']:
            assert loss(J) >= o['hist'][-1][1] - 1e-13 * big
        g = gaps(F, J, H, pool)
        k = int(np.argmin(g))
        o['hist'].append((J, loss(J), g[k], A, mu, lab))
        if g[k] > -TOL * big:
            assert lp_feasible(A)
            return o
        assert pool[k] not in o['added']
        o['added'].append(pool[k])
        A, lab = np.vstack([A, row_above(F, H, pool[k])]), lab + [words[pool[k]]]

W = lambda ids: ' '.join(words[i] for i in ids)
V = lambda a: ' '.join('%.6f' % t for t in a)
basis = ['p1', 'p2', 'p3', 't012']

# correlations against explicit site sums; cancellation of empty and point clusters
test_model = dict(zip(NAMES, rng.normal(size=len(NAMES))))
Jt = np.array(list(test_model.values()))
for w in ['01', '001', '00011', '001011', '0001011', '00010111']:
    assert abs(formation_direct(w, test_model) - FORM[idx[w]] @ Jt) < 1e-12
Ht = [idx[w] for w in ['0', '001', '011', '1']]
for i in np.where(per <= 6)[0]:
    a = row_above(RAW, Ht, i)
    assert np.abs(a[:2]).max() < 1e-13 and np.abs(a - row_above(FORM, Ht, i)).max() < 1e-13
# inequalities hold if and only if the hull vertices equal H
F4, tr5 = FORM[:60, cols(basis)], np.where(per <= 5)[0]
for Hw in (['0', '01', '1'], ['0', '001', '011', '1']):
    Hs = [idx[w] for w in Hw]
    At, hits = build_rows(F4, Hs, tr5)[1], 0
    for J in rng.normal(size=(3000, 4)):
        inside = bool((At @ J).min() > 0)
        assert inside == (hull(tr5, F4 @ J) == Hs)
        hits += inside
    assert 0 < hits < 3000
    print('random J with hull', ' '.join(Hw), ':', hits, 'of 3000, rows agree with hull')
# solver against brute-force active sets
nact = 0
for _ in range(30):
    B = rng.normal(size=(6, 4))
    M, A = B.T @ B + 0.1 * np.eye(4), rng.normal(size=(9, 4))
    b, J0 = A @ rng.normal(size=4) - rng.random(9), 3 * rng.normal(size=4)
    J, mu = solve_qp(M, J0, A, b)
    assert np.abs(J - brute_qp(M, J0, A, b)[1]).max() < 1e-6
    nact = max(nact, int((mu > 0).sum()))
assert nact >= 3

# example A
mA = {'p1': -0.010, 'p2': -0.004, 'p3': 0.020, 'p4': -0.010, 't012': 0.002}
o = run(mA, basis, 5, 8, 0.0)
F, H, M, J0, tr = o['F'], o['H'], o['M'], o['J0'], o['train']
nd = len(tr) - 2
rms = lambda L: np.sqrt(2 * L / nd)
print('A reference J1 J2 J3 J4 Jt (eV):', V(mA.values()), '; margin (eV): %.4f' % EPS)
print('A mixed training structures:', nd, '; pool to period 8:', int((per <= 8).sum()))
print('A word | F1 F2 F3 Ft | ref, LS, QP1, final E (eV)')
J1, L1, g1, A1, mu1, lab1 = o['hist'][0]
Jf, Lf, gf, Af, muf, labf = o['hist'][-1]
for i in list(tr[2:]) + [idx['000111']]:
    print(' ', words[i], '|', ' '.join('%.4f' % (t + 0.0) for t in np.round(F[i], 10)), '|',
          ' '.join('%.5f' % t for t in (o['Eref'][i], F[i] @ J0, F[i] @ J1, F[i] @ Jf)))
assert W(H) == '0 01 1' and debruijn_min_gap(list(mA), list(mA.values()), H) > -1e-9
assert hull(tr, F @ J0) != H and hull(tr, F @ J1) == H and hull(tr, F @ Jf) == H
assert W(o['added']) == '000111'
print('A reference hull:', W(H), '; LS hull:', W(hull(tr, F @ J0)))
for r in range(4):
    print('A M row', r + 1, '(dimensionless):', ' '.join('%.4f' % (t + 0.0) for t in np.round(M[r], 10)))
print('A LS J (eV):', V(J0), '; rms (eV): %.6f' % rms(o['loss'](J0)))
print('A LS gap of 00011 (eV): %.6f' % (row_above(F, H, idx['00011']) @ J0))
for tag, (J, L, g, A, mu, lab), act in (('QP1', o['hist'][0], '00011'), ('final', o['hist'][-1], '000111')):
    b = EPS * np.ones(len(A))
    assert np.abs(J - brute_qp(M, J0, A, b)[1]).max() < 1e-10
    assert [lab[k] for k in np.where(mu > 1e-12)[0]] == [act]
    a = A[lab.index(act)]
    q, d = a @ np.linalg.solve(M, a), EPS - a @ J0
    assert abs(mu.sum() - d / q) < 1e-11 and abs(L - o['loss'](J0) - d * d / (2 * q)) < 1e-14
    fd = (brute_qp(M, J0, A, b + 1e-5)[0] - brute_qp(M, J0, A, b - 1e-5)[0]) / 2e-5
    assert abs(fd - mu.sum()) < 1e-9
    lp = debruijn_min_gap(basis, J, H)
    assert abs(lp - g) < 1e-8 and abs(g - gaps(F, J, H, np.arange(len(words))).min()) < 1e-12
    print('A', tag, 'rows:', len(A), '; active', act, 'a =', ' '.join('%.4f' % (t + 0.0) for t in np.round(a, 10)))
    print('A', tag, "aM^-1a: %.5f ; eps-a.J0 (eV): %.6f ; mu (eV): %.6f ; dL/deps (eV): %.6f" % (q, d, mu.sum(), fd))
    print('A', tag, 'J (eV):', V(J), '; rms (eV): %.6f' % rms(L))
    print('A', tag, 'rise of L (eV^2): %.4e ; min gap pool, LP (eV): %.6f %.6f'
          % (L - o['loss'](J0), round(g, 9) + 0.0, round(lp, 9) + 0.0))
assert gaps(F, J1, H, tr).min() > -TOL and g1 < -EPS
gref = o['Eref'][idx['000111']] - o['Eref'][idx['01']]
assert gref > 0
print('A reference gap of 000111 (eV): %.6f' % gref)
print('A final rms, E(01) (hartree): %.4e %.4e' % (rms(Lf) / HARTREE, F[idx['01']] @ Jf / HARTREE))
mf = dict(zip(basis, Jf))
for n in range(6, 17):
    gn = formation_direct('0' * (n - 3) + '111', mf) - (6 / n) * formation_direct('01', mf)
    assert abs(gn - 6 * EPS / n) < 1e-11
print('A final gap of period-16 word 0^13 111 (eV): %.6f' % gn)

# example B
mB = {'p1': -0.010, 'p3': 0.010, 'p5': -0.020}
oB = run(mB, basis, 5, 8, 0.0)
assert W(oB['H']) == '0 00011 00111 1' and oB['J'] is None and len(oB['hist']) >= 1
JB = oB['hist'][0][0]
ga, gb = gaps(oB['F'], JB, oB['H'], np.array([idx['0011'], idx['000111']]))
assert ga > EPS - 1e-10 and abs(gb + 2 * ga / 3) < 1e-12
print('B reference J1 J3 J5 (eV):', V(mB.values()), '; hull:', W(oB['H']))
print('B QP1 J (eV):', V(JB), '; gaps 0011, 000111 (eV): %.6f %.6f' % (ga, gb))
print('B added:', W(oB['added']), '; Farkas weights:',
      ', '.join('%s %.4f' % (oB['lab'][k], oB['mu'][k]) for k in np.where(oB['mu'] > 1e-9)[0]))
F5 = FORM[:, cols(basis + ['p5'])]
A5 = np.vstack([build_rows(F5, oB['H'], tr5)[1], row_above(F5, oB['H'], idx['000111'])])
J5 = np.array([mB['p1'], 0, mB['p3'], 0, mB['p5']])
assert lp_feasible(A5) and (A5 @ J5).min() > EPS
print('B with pair 5: gap of 000111, smallest row at reference J (eV): %.6f %.6f' % (A5[-1] @ J5, (A5 @ J5).min()))

# ensemble of random references
big_basis = ['p1', 'p2', 'p3', 'p4', 't012', 't013']
scale = {'p%d' % r: 0.02 / r for r in range(1, 7)}
scale.update({'t012': 0.004, 't013': 0.004})
clean = clean_added = infeasible = wrong = most = 0
for _ in range(150):
    oe = run({a: s * rng.normal() for a, s in scale.items()}, big_basis, 6, 16, 1e-4)
    for J, L, g, *rest in oe['hist'][:1] + oe['hist'][1:][-1:]:
        assert abs(debruijn_min_gap(big_basis, J, oe['H']) - g) < 1e-8 + 1e-6 * np.abs(J).max()
    ad = oe['added']
    most = max(most, len(ad))
    if oe['J'] is None:
        infeasible += 1
    else:
        clean += 1
        clean_added += len(ad) > 0
    if ad:
        Er = oe['Eref']
        wrong += bool((Er[ad] - np.interp(xs[ad], xs[oe['H']], Er[oe['H']])).min() < -TOL)
assert clean_added > 0 and infeasible > 0 and wrong > 0
print('ensemble: pair r spread 0.02/r eV (r<=6), triplets 0.004 eV, lambda 1e-4, pool', len(words))
print('ensemble of 150: clean', clean, '(with added rows', clean_added, '), infeasible', infeasible)
print('ensemble: most added rows', most, '; runs adding a word below the reference hull', wrong)
print('success')
```

Running it gives:

```
random J with hull 0 01 1 : 316 of 3000, rows agree with hull
random J with hull 0 001 011 1 : 135 of 3000, rows agree with hull
A reference J1 J2 J3 J4 Jt (eV): -0.010000 -0.004000 0.020000 -0.010000 0.002000 ; margin (eV): 0.0010
A mixed training structures: 12 ; pool to period 8: 62
A word | F1 F2 F3 Ft | ref, LS, QP1, final E (eV)
  01 | -2.0000 0.0000 -2.0000 0.0000 | -0.02000 -0.01495 -0.01752 -0.02387
  001 | -1.3333 -1.3333 0.0000 1.3333 | 0.03467 0.03518 0.03528 0.03380
  011 | -1.3333 -1.3333 0.0000 -1.3333 | 0.02933 0.02985 0.02994 0.02847
  0001 | -1.0000 -1.0000 -1.0000 1.0000 | -0.00400 0.00163 0.00181 0.00212
  0011 | -1.0000 -2.0000 -1.0000 0.0000 | -0.00200 0.00673 0.00838 0.01217
  0111 | -1.0000 -1.0000 -1.0000 -1.0000 | -0.00800 -0.00237 -0.00219 -0.00188
  00001 | -0.8000 -0.8000 -0.8000 0.8000 | 0.00480 0.00130 0.00145 0.00169
  00011 | -0.8000 -1.6000 -1.6000 0.0000 | -0.00960 -0.01442 -0.01302 -0.00885
  00101 | -1.6000 -0.8000 -0.8000 0.8000 | 0.02080 0.01513 0.01416 0.01074
  00111 | -0.8000 -1.6000 -1.6000 0.0000 | -0.00960 -0.01442 -0.01302 -0.00885
  01011 | -1.6000 -0.8000 -0.8000 -0.8000 | 0.01760 0.01193 0.01096 0.00754
  01111 | -0.8000 -0.8000 -0.8000 -0.8000 | 0.00160 -0.00190 -0.00175 -0.00151
  000111 | -0.6667 -1.3333 -2.0000 0.0000 | -0.01467 -0.02852 -0.02728 -0.02287
A reference hull: 0 01 1 ; LS hull: 0 00011 01 00111 1
A M row 1 (dimensionless): 18.2356 13.9556 13.4000 0.0000
A M row 2 (dimensionless): 13.9556 17.2356 11.6800 0.0000
A M row 3 (dimensionless): 13.4000 11.6800 14.6800 0.0000
A M row 4 (dimensionless): 0.0000 0.0000 0.0000 8.1156
A LS J (eV): -0.017280 -0.007104 0.024756 0.002000 ; rms (eV): 0.005007
A LS gap of 00011 (eV): -0.002458
A QP1 rows: 11 ; active 00011 a = 0.8000 -1.6000 0.0000 0.0000
A QP1 aM^-1a: 0.78418 ; eps-a.J0 (eV): 0.003458 ; mu (eV): 0.004410 ; dL/deps (eV): 0.004410
A QP1 J (eV): -0.015889 -0.008569 0.024651 0.002000 ; rms (eV): 0.005133
A QP1 rise of L (eV^2): 7.6250e-06 ; min gap pool, LP (eV): -0.009759 -0.009759
A final rows: 12 ; active 000111 a = 1.3333 -1.3333 0.0000 0.0000
A final aM^-1a: 0.99103 ; eps-a.J0 (eV): 0.014569 ; mu (eV): 0.014701 ; dL/deps (eV): 0.014701
A final J (eV): -0.011301 -0.012051 0.023234 0.002000 ; rms (eV): 0.006552
A final rise of L (eV^2): 1.0708e-04 ; min gap pool, LP (eV): 0.000000 0.000000
A reference gap of 000111 (eV): 0.005333
A final rms, E(01) (hartree): 2.4076e-04 -8.7705e-04
A final gap of period-16 word 0^13 111 (eV): 0.000375
B reference J1 J3 J5 (eV): -0.010000 0.010000 -0.020000 ; hull: 0 00011 00111 1
B QP1 J (eV): -0.024635 0.001122 0.013071 -0.000000 ; gaps 0011, 000111 (eV): 0.012321 -0.008214
B added: 000111 ; Farkas weights: 0011 0.4000, 000111 0.6000
B with pair 5: gap of 000111, smallest row at reference J (eV): 0.008000 0.002667
ensemble: pair r spread 0.02/r eV (r<=6), triplets 0.004 eV, lambda 1e-4, pool 4985
ensemble of 150: clean 107 (with added rows 6 ), infeasible 43
ensemble: most added rows 2 ; runs adding a word below the reference hull 14
success
```
